\section*{Fluoride speciation and the pH of maximum bifluoride}

\subsection*{Problem}

An aqueous fluoride bath contains the species $\mathrm{HF}$, $\mathrm{F^-}$ and $\mathrm{HF_2^-}$. Square brackets denote the numerical value of a concentration in mol/L, and activities are set equal to these values, so that $\mathrm{pH}=-\log_{10}[\mathrm{H^+}]$ and $\mathrm{p}K_a=-\log_{10}K_a$. The premises are as follows.

\begin{itemize}
\item Both equilibria are established, with constants $K_a>0$ and $K_2>0$ that do not depend on composition:
\begin{equation}
K_a=\frac{[\mathrm{H^+}][\mathrm{F^-}]}{[\mathrm{HF}]},\qquad
K_2=\frac{[\mathrm{HF_2^-}]}{[\mathrm{HF}][\mathrm{F^-}]}.
\label{eq:constants}
\end{equation}
\item The total fluoride is fixed, and the three species account for all of it:
\begin{equation}
F_T=[\mathrm{HF}]+[\mathrm{F^-}]+2[\mathrm{HF_2^-}]>0.
\label{eq:balance}
\end{equation}
\item The pH is set by an acid or base that neither brings in fluoride nor binds it.
\item An oxide film etches at the rate
\begin{equation}
R=a[\mathrm{HF}]+b[\mathrm{HF_2^-}],\qquad a>0,\quad b>0,
\label{eq:rate}
\end{equation}
where $a$ and $b$ are constants of the film with the unit of a rate.
\end{itemize}

(a) Find the speciation at a given pH. (b) Find the pH at which $[\mathrm{HF_2^-}]$ is largest, and the composition there. (c) Find the condition under which $R$ has a maximum at a finite pH, and locate that maximum. (d) Determine how the ratio of the etch rates of two films varies with pH. (e) Apply the results to phosphosilicate glass and thermal oxide in one bath.

\subsection*{Solution}

\subsubsection*{(a) Speciation at a given pH (4 marks)}

Write $x=[\mathrm{HF}]$, $y=[\mathrm{F^-}]$, $z=[\mathrm{HF_2^-}]$ and
\begin{equation}
r=\frac{K_a}{[\mathrm{H^+}]}=10^{\,\mathrm{pH}-\mathrm{p}K_a}.
\label{eq:r}
\end{equation}
The definitions (\ref{eq:constants}) give $y=rx$ and $z=K_2xy=K_2rx^2$. Insertion in (\ref{eq:balance}) yields a quadratic equation for $x$:
\begin{equation}
2K_2r\,x^2+(1+r)\,x-F_T=0.
\label{eq:quadratic}
\end{equation}
The product of its roots, $-F_T/(2K_2r)$, is negative, so exactly one root is positive. That root is
\begin{equation}
x=\frac{2F_T}{1+r+\sqrt{(1+r)^2+8K_2F_Tr}}.
\label{eq:x}
\end{equation}
Each pH therefore fixes one composition.

For the maximisation it is convenient to replace $r$ by a variable in which all concentrations are rational. Define
\begin{equation}
w=1+2K_2x,\qquad m=\sqrt{1+2K_2F_T}>1.
\label{eq:wm}
\end{equation}
Then $x=(w-1)/(2K_2)$ and $F_T=(m^2-1)/(2K_2)$. The balance (\ref{eq:balance}) with $z=K_2xy$ reads $y(1+2K_2x)=F_T-x$, which gives
\begin{equation}
y=\frac{m^2-w}{2K_2w}.
\label{eq:y}
\end{equation}
Since $x$ and $y$ are positive, $1<w<m^2$. The product $K_2xy$ becomes
\begin{equation}
z=\frac{(w-1)(m^2-w)}{4K_2w}
=\frac{1}{4K_2}\left(m^2+1-w-\frac{m^2}{w}\right),
\label{eq:z}
\end{equation}
and the ratio $r=y/x$ becomes
\begin{equation}
r=\frac{m^2-w}{w(w-1)}.
\label{eq:rw}
\end{equation}
On $1<w<m^2$ the numerator of (\ref{eq:rw}) is positive and decreases with $w$, while the denominator is positive and increases. Hence $r$ decreases strictly, from arbitrarily large values near $w=1$ to zero at $w=m^2$. Every pH corresponds to one $w$, and a larger $w$ means a lower pH. A maximum with respect to $w$ is therefore a maximum with respect to pH.

\subsubsection*{(b) Maximum of bifluoride (4 marks)}

Differentiation of (\ref{eq:z}) gives
\begin{equation}
\frac{dz}{dw}=\frac{1}{4K_2}\left(\frac{m^2}{w^2}-1\right).
\label{eq:dz}
\end{equation}
The derivative is positive for $w<m$ and negative for $w>m$. Because $1<m<m^2$, the point $w=m$ lies inside the allowed interval and is the single maximum. There (\ref{eq:rw}) becomes
\begin{equation}
r=\frac{m^2-m}{m(m-1)}=1,
\qquad\mbox{hence}\qquad \mathrm{pH}=\mathrm{p}K_a.
\label{eq:peakpH}
\end{equation}
The position of the peak depends on neither $K_2$ nor $F_T$. The composition at the peak follows from $w=m$:
\begin{equation}
[\mathrm{HF}]=[\mathrm{F^-}]=\frac{m-1}{2K_2}
=\frac{\sqrt{1+2K_2F_T}-1}{2K_2},
\label{eq:peakHF}
\end{equation}
\begin{equation}
[\mathrm{HF_2^-}]_{\max}=K_2[\mathrm{HF}]^2=\frac{(m-1)^2}{4K_2}.
\label{eq:peakz}
\end{equation}
The share of the total fluoride bound in bifluoride at the peak is
\begin{equation}
\frac{2[\mathrm{HF_2^-}]_{\max}}{F_T}
=\frac{(m-1)^2}{m^2-1}=\frac{m-1}{m+1}
=1-\frac{2}{m+1},
\label{eq:share}
\end{equation}
which increases with $m$ and therefore with the product $K_2F_T$.

The replacement $w\to m^2/w$ leaves (\ref{eq:z}) unchanged and turns (\ref{eq:rw}) into
\begin{equation}
\frac{m^2-m^2/w}{(m^2/w)(m^2/w-1)}=\frac{w(w-1)}{m^2-w}=\frac1r.
\label{eq:mirror}
\end{equation}
Since $r\to1/r$ reverses the sign of $\mathrm{pH}-\mathrm{p}K_a$, the curve of $[\mathrm{HF_2^-}]$ against pH is symmetric about $\mathrm{p}K_a$.

\textit{Alternative route, full marks.} From $(x+y)^2-4xy=(x-y)^2\ge0$, together with $x+y=F_T-2z$ and $xy=z/K_2$, it follows that
\begin{equation}
(F_T-2z)^2\ge\frac{4z}{K_2},
\label{eq:amgm}
\end{equation}
with equality if and only if $x=y$. For $0\le z\le F_T/2$ the left side decreases with $z$ and the right side increases. The inequality thus sets an upper bound on $z$, and the bound is reached at $x=y$, that is, at $r=1$.

\subsubsection*{(c) Maximum of the etch rate (6 marks)}

Insertion of $x=(w-1)/(2K_2)$ and of (\ref{eq:z}) in (\ref{eq:rate}) gives
\begin{equation}
R=\frac{1}{4K_2}\left[2a(w-1)+b\left(m^2+1-w-\frac{m^2}{w}\right)\right],
\label{eq:Rw}
\end{equation}
\begin{equation}
\frac{dR}{dw}=\frac{1}{4K_2}\left[2a-b+\frac{b\,m^2}{w^2}\right].
\label{eq:dR}
\end{equation}

\textit{No maximum at or above $\mathrm{p}K_a$.} For $w\le m$ the term $bm^2/w^2$ is at least $b$, so the bracket in (\ref{eq:dR}) is at least $2a>0$. The range $w\le m$ is the range $\mathrm{pH}\ge\mathrm{p}K_a$. The rate therefore falls with rising pH throughout this range, including at $\mathrm{p}K_a$ itself.

\textit{Condition for a maximum.} The bracket in (\ref{eq:dR}) decreases with $w$, and at the acid end $w\to m^2$ it tends to $2a-b+b/m^2$. Two cases follow.

If $2a-b+b/m^2\ge0$, the derivative is positive for all $w<m^2$. The rate then rises steadily as the pH is lowered and approaches $aF_T$ without a maximum at finite pH.

If $2a-b+b/m^2<0$, the derivative changes sign once, from positive to negative, and $R$ has one maximum. This condition can be written as $b(m^2-1)>2am^2$, or, with $m^2-1=2K_2F_T$,
\begin{equation}
\frac{b}{a}>\frac{2m^2}{m^2-1}=2+\frac{1}{K_2F_T}.
\label{eq:condition}
\end{equation}

\textit{Position.} Under (\ref{eq:condition}) $b>2a$, so the number
\begin{equation}
p=\sqrt{1-\frac{2a}{b}},\qquad 0<p<1,
\label{eq:p}
\end{equation}
is real, and (\ref{eq:condition}) is equivalent to $mp>1$. The bracket in (\ref{eq:dR}) equals $b(m^2/w^2-p^2)$ and vanishes at
\begin{equation}
w^*=\frac{m}{p},\qquad m<w^*<m^2.
\label{eq:wstar}
\end{equation}
Insertion in (\ref{eq:rw}), with $m^2=p^2w^{*2}$, gives
\begin{equation}
r^*=\frac{p^2w^*-1}{w^*-1}=\frac{p\,(mp-1)}{m-p},
\label{eq:rstar}
\end{equation}
\begin{equation}
\mathrm{pH}^*=\mathrm{p}K_a+\log_{10}\frac{p\,(mp-1)}{m-p}.
\label{eq:pHstar}
\end{equation}
Because $p^2w^*<w^*$, the first form in (\ref{eq:rstar}) shows that $r^*<1$. The rate maximum lies below $\mathrm{p}K_a$.

\textit{Height.} With $2a=b(1-p^2)$, the bracket in (\ref{eq:Rw}) becomes $b\,(m^2+p^2-p^2w-m^2/w)$. At $w^*=m/p$ the last two terms are each $-mp$, so that
\begin{equation}
R_{\max}=\frac{b\,(m-p)^2}{4K_2}.
\label{eq:Rmax}
\end{equation}

\textit{Dependence on the film.} For $1/m<p<1$ the numerator $p(mp-1)$ in (\ref{eq:rstar}) increases with $p$, and the positive denominator $m-p$ decreases. Thus $r^*$ increases with $p$, and $p$ increases with $b/a$. Of two films in the same bath that both satisfy (\ref{eq:condition}), the one with the smaller $b/a$ has its rate maximum at the lower pH.

\subsubsection*{(d) Ratio of two etch rates (3 marks)}

Let the subscripts P and O denote two films in the same bath, and let $t=z/x$. Division of both rates by $x$ gives
\begin{equation}
S=\frac{R_P}{R_O}=\frac{a_P+b_Pt}{a_O+b_Ot},\qquad
\frac{dS}{dt}=\frac{a_Ob_P-a_Pb_O}{(a_O+b_Ot)^2}.
\label{eq:S}
\end{equation}
From $z=K_2xy$ and (\ref{eq:y}),
\begin{equation}
t=K_2y=\frac{m^2-w}{2w}=\frac12\left(\frac{m^2}{w}-1\right),
\label{eq:t}
\end{equation}
which decreases with $w$ and so increases with pH. If $b_P/a_P<b_O/a_O$, the derivative in (\ref{eq:S}) is negative and $S$ falls as the pH rises.

\subsubsection*{(e) Phosphosilicate glass and thermal oxide (3 marks)}

A wafer carries a phosphosilicate glass film (P) of thickness 300 nm on one area and bare thermal oxide (O) on another. The bath holds $F_T=$ 2. The following parameters are assumed, and the results belong to this model: $K_a=$ 0.001, $K_2=$ 4, $a_O=$ 0.2 nm/s, $b_O=$ 0.8 nm/s, $a_P=$ 2 nm/s and $b_P=$ 6 nm/s.

\textit{Bifluoride peak.} Equation (\ref{eq:wm}) gives $m=$ 4.12. The peak lies at $\mathrm{pH}=\mathrm{p}K_a=$ 3.00, where (\ref{eq:peakHF}) and (\ref{eq:peakz}) give $[\mathrm{HF}]=[\mathrm{F^-}]=$ 0.390 and $[\mathrm{HF_2^-}]=$ 0.610. By (\ref{eq:share}), bifluoride then holds 61.0 percent of the fluoride.

\textit{Rate maxima.} The threshold in (\ref{eq:condition}) is 2.12. The ratios $b_O/a_O=$ 4.00 and $b_P/a_P=$ 3.00 both exceed it, so each film has a rate maximum at finite pH. Equation (\ref{eq:p}) gives $p_O=$ 0.707 and $p_P=$ 0.577, and (\ref{eq:pHstar}) gives
\begin{equation}
\mathrm{pH}^*_O=2.60,\qquad \mathrm{pH}^*_P=2.35.
\label{eq:numbers}
\end{equation}
The table lists the composition and the rates at the three pH values.

\begin{center}
\begin{tabular}{lcccccc}
\hline
Condition & pH & $[\mathrm{HF}]$ & $[\mathrm{HF_2^-}]$ & $R_O$ (nm/s) & $R_P$ (nm/s) & $S$ \\
\hline
Bifluoride peak & 3.00 & 0.390 & 0.610 & 0.566 & 4.44 & 7.85 \\
Maximum of $R_O$ & 2.60 & 0.604 & 0.578 & 0.583 & 4.68 & 8.02 \\
Maximum of $R_P$ & 2.35 & 0.768 & 0.530 & 0.577 & 4.71 & 8.16 \\
\hline
\end{tabular}
\end{center}

Relative to the bifluoride peak, the maximum rate is higher by 3.1 percent for the oxide and by 6.2 percent for the glass.

\textit{Oxide loss.} At constant composition the glass is removed in the time $d/R_P$, during which the oxide loses the thickness $d/S$. This loss is 38.2 nm at the bifluoride peak and 36.7 nm at the rate maximum of the glass. In this model, lowering the pH from $\mathrm{p}K_a$ to $\mathrm{pH}^*_P$ both shortens the removal of the glass and reduces the loss of thermal oxide.